# Magnetic circular dichroism: A, B, C terms and Kramers doublet saturation: a numerical check

```python
# Magnetic circular dichroism, light and field B along n, rigid-shift approximation.
# Result under test: (sig_L - sig_R)/E = K b [A1 (-f') + (B0 + C0/kT) f], K = pi/(eps0 hbar c),
# b = muB B, Zeeman operator b M, M = n.(L + ge S), m+- = (m_u +- i m_v)/sqrt2, u x v = n,
# dD = |<j|m+|a>|^2 - |<j|m-|a>|^2, A1 = sum dD (Mj - Ma)/d, C0 = -sum dD Ma/d,
# B0 = (2/d) Re sum(+-) <j|m|a>* <j|M RJ m + m RA M|a>, RX = resolvent outside level X.
# Kramers doublet: b C0/kT -> (2 C0/g) tanh(g b/2kT) for each orientation, g = g(n).
# Energies in zJ (1e-21 J); dipoles in units of e R (R = radial integral) until printing.
import numpy as np, sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

ge = abs(sc.physical_constants['electron g factor'][0])
muB = sc.physical_constants['Bohr magneton'][0]
zJ = 1e-21
K = np.pi/(sc.epsilon_0*sc.hbar*sc.c)

# prefactor: integrated quantum cross-section against the classical damped oscillator
lor = lambda w: 0.1*w*w/((1-w*w)**2 + 0.01*w*w)
classical = sc.hbar*sc.e**2/(sc.m_e*sc.epsilon_0*sc.c)*(quad(lor, 0, 2, points=[1])[0] + quad(lor, 2, np.inf)[0])
w0 = 3e15
assert abs(K*sc.hbar*w0*sc.e**2*sc.hbar/(2*sc.m_e*w0)/classical - 1) < 1e-6

# angular matrices of s, p, d orbitals by quadrature on the sphere
x, y, z = sp.symbols('x y z')
pol = [sp.Integer(1), x, y, z, 2*z**2-x**2-y**2, x**2-y**2, x*y, x*z, y*z]
ct, wt = np.polynomial.legendre.leggauss(8)
ph = 2*np.pi*np.arange(12)/12
st = np.sqrt(1-ct**2)
X, Y, Z = np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(ct, 12)
Wq = np.repeat(wt, 12)
ev = lambda f: sp.lambdify((x, y, z), f, 'numpy')(X, Y, Z) + 0*X
F = np.array([ev(p) for p in pol])
nrm = np.sqrt((F*F*Wq).sum(1))
F = F/nrm[:, None]
L9 = []
for p_, q_ in [(y, z), (z, x), (x, y)]:
    G_ = np.array([ev(p_*sp.diff(f, q_) - q_*sp.diff(f, p_)) for f in pol])/nrm[:, None]
    L9.append(-1j*(F*Wq) @ G_.T)
N9 = [(F*Wq*c) @ F.T for c in (X, Y, Z)]
assert np.allclose(L9[0]@L9[1] - L9[1]@L9[0], 1j*L9[2], atol=1e-12)
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]), np.diag([1., -1.]) + 0j]

# helicity: field (cos t, sin t)/sqrt2 (left circular, propagation +z) drives s -> p(+1)
pp, pm = np.array([0, 1, 1j, 0])/np.sqrt(2), np.array([0, 1, -1j, 0])/np.sqrt(2)
assert np.allclose(L9[2][:4, :4]@pp, pp)
E0, tend = 0.02, 50.0
rhs = lambda t, c: -1j*((np.diag([0, 1, 1, 1.]) - E0/np.sqrt(2)*(N9[0][:4, :4]*np.cos(t) + N9[1][:4, :4]*np.sin(t))) @ c)
psi = solve_ivp(rhs, (0, tend), np.array([1, 0, 0, 0], complex), rtol=1e-10, atol=1e-12).y[:, -1]
mplus = abs(np.vdot(pp, (N9[0][:4, 0] + 1j*N9[1][:4, 0])/np.sqrt(2)))
assert abs(abs(np.vdot(pp, psi))**2/np.sin(E0*mplus*tend/2)**2 - 1) < 2e-3
assert abs(np.vdot(pm, psi))**2 < 1e-4

def build(idx, Horb, zeta, mask):
    ix = np.ix_(idx, idx); I2 = np.eye(2); P = np.diag(mask)
    H = np.kron(Horb, I2) + zeta*sum(np.kron(P@L9[k][ix]@P, sig[k]/2) for k in range(3))
    M = [np.kron(L9[k][ix], I2) + ge*np.kron(np.eye(len(idx)), sig[k]/2) for k in range(3)]
    return H, M, [np.kron(N9[k][ix], I2) for k in range(3)]

def ligand(Ez2, Ex2, Exy, Ee, zeta, Ep=1000., V=100., extra=0):
    Ho = np.diag([Ez2, Ex2, Exy, Ee, Ee, Ep, Ep, Ep])   # z2, x2-y2, xy, xz, yz, px, py, pz
    for i, j in [(2, 7), (3, 6), (4, 5)]:
        Ho[i, j] = Ho[j, i] = V
    return build([4, 5, 6, 7, 8, 1, 2, 3], Ho + extra, zeta, [1.]*5 + [0.]*3)

def ops(mod, n):
    u = np.cross(n, [1, 0, 0] if abs(n[0]) < 0.9 else [0, 1, 0]); u = u/np.linalg.norm(u)
    v = np.cross(n, u)
    dot = lambda a, O: sum(a[k]*O[k] for k in range(3))
    mu, mv = dot(u, mod[2]), dot(v, mod[2])
    return dot(n, mod[1]), (mu + 1j*mv)/np.sqrt(2), (mu - 1j*mv)/np.sqrt(2)

def terms(mod, n):
    w, U = np.linalg.eigh(mod[0])
    G = np.split(np.arange(len(w)), np.where(np.diff(w) > 1e-7)[0] + 1)
    M, mp, mm = [U.conj().T@O@U for O in ops(mod, n)]
    def res(S):
        out = np.ones(len(w), bool); out[S] = False
        R = np.zeros(len(w)); R[out] = 1/(w[S].mean() - w[out]); return R
    A = G[0]; d = len(A); MA = M[np.ix_(A, A)]; ea, Va = np.linalg.eigh(MA)
    assert abs(np.trace(MA)) < 1e-10
    bands = []
    for J in G[1:]:
        if w[J].mean() - w[A].mean() > 500: break
        MJ = M[np.ix_(J, J)]; ej, Vj = np.linalg.eigh(MJ)
        A1 = B0 = C0 = D0 = 0.; dD = 0.
        for s, m in ((1, mp), (-1, mm)):
            t = m[np.ix_(J, A)]; td = t.conj().T
            A1 += s*np.trace(td@MJ@t - MA@td@t).real/d
            C0 -= s*np.trace(MA@td@t).real/d
            B0 += 2*s*np.trace(td@((M[J, :]*res(J))@m[:, A] + (m[J, :]*res(A))@M[:, A])).real/d
            D0 += np.trace(td@t).real/(2*d)
            dD = dD + s*abs(Vj.conj().T@t@Va)**2
        assert abs(dD.sum()) < 1e-12
        assert abs((dD*(ej[:, None] - ea)).sum()/d - A1) < 1e-12 and abs(-(dD*ea).sum()/d - C0) < 1e-12
        bands.append(dict(A=A, J=J, E=w[J].mean()-w[A].mean(), A1=A1, B0=B0, C0=C0, D0=D0,
                          g=ea[-1]-ea[0], low=dD[:, 0].sum()))
    return bands

def lines(mod, n, b, beta, t):
    M, mp, mm = ops(mod, n)
    w, U = np.linalg.eigh(mod[0] + b*M)
    a, j = U[:, t['A']], U[:, t['J']]
    p = np.exp(-beta*(w[t['A']] - w[0])); p = p/p.sum()
    dD = abs(j.conj().T@mp@a)**2 - abs(j.conj().T@mm@a)**2
    return (w[t['J']][:, None] - w[t['A']]).ravel(), (dD*p).ravel()

sat = lambda t, b, beta: 2*t['C0']/t['g']*np.tanh(t['g']*b*beta/2) + b*t['B0']
rng = np.random.default_rng(3)
r = rng.normal(size=(8, 8))*10; r = (r + r.T)/2
nz = np.array([0, 0, 1.]); nr = np.array([0.3, -0.5, 0.8]); nr = nr/np.linalg.norm(nr)
d2d, c1 = ligand(0., 100., 240., 200., 4.), ligand(0., 100., 240., 200., 4., extra=r)
td, nosoc = ligand(0., 0., 200., 200., 4.), ligand(0., 100., 240., 200., 0.)
atom = build([0, 1, 2, 3], np.diag([0, 400., 400., 400.]), 20., [1.]*4)
assert len(terms(td, nz)[0]['A']) == 4

# linear terms against moments of the exactly diagonalized stick spectrum
close = lambda a, c: abs(a - c) < 1e-5*abs(c) + 1e-10
b = 1e-3
for mod in (d2d, c1, td, nosoc, atom):
    for n in (nz, nr):
        for t in terms(mod, n):
            e, s = lines(mod, n, b, 0., t); s1 = lines(mod, n, b, 1., t)[1]
            assert close(s.sum()/b, t['B0']) and close((s1.sum() - s.sum())/b, t['C0'])
            assert close((s*(e - t['E'])).sum()/b, t['A1'])
assert all(abs(t['C0']) < 1e-12 for t in terms(nosoc, nr))
h, q = terms(atom, nr); Dso = 30.
atomvals = [t[k]/t['D0'] for t in (h, q) for k in ('A1', 'B0', 'C0')]
assert np.allclose(atomvals, [(4+2*ge)/3, 4*(ge-1)/(3*Dso), ge, (5+ge)/3, -2*(ge-1)/(3*Dso), -ge/2], rtol=1e-10)

# pseudo-spin form and tanh law in a model without symmetry
w, U = np.linalg.eigh(c1[0]); t = terms(c1, nr)[0]
a, PJ = U[:, :2], U[:, t['J']]@U[:, t['J']].conj().T
m = c1[2]
O = [1j*a.conj().T@(m[j]@PJ@m[k] - m[k]@PJ@m[j])@a for j, k in ((1, 2), (2, 0), (0, 1))]
assert max(abs(np.trace(o)) for o in O) < 1e-12
Wt = np.array([[np.trace(o@s).real/2 for s in sig] for o in O])
gt = np.array([[np.trace(a.conj().T@Mk@a@s).real for s in sig] for Mk in c1[1]])
gn = np.linalg.norm(nr@gt)
assert abs(gn - t['g']) < 1e-10 and close(-(nr@Wt)@(nr@gt)/gn, t['low']) and close(2*t['C0']/gn, t['low'])
err = [lines(c1, nr, bb, 1.5/bb, t)[1].sum() - sat(t, bb, 1.5/bb) for bb in (0.04, 0.02)]
assert abs(err[0]) < 1e-3*abs(t['low']) and 3.5 < err[0]/err[1] < 4.5

# rigid shift in a vibronic A -> E band (units of the vibrational quantum, D0 = 1, A1 = 2)
Nv = 14; an = np.diag(np.sqrt(np.arange(1, Nv)), 1); Q = (an + an.T)/np.sqrt(2); Iv = np.eye(Nv)
Hv = np.kron(an.T@an, Iv) + np.kron(Iv, an.T@an); Qx, Qy = np.kron(Q, Iv), np.kron(Iv, Q)
v0 = np.zeros(Nv*Nv); v0[0] = 1
gauss = lambda e, s: np.exp(-e**2/(2*s*s))/(s*np.sqrt(2*np.pi))
Eg = np.linspace(-4, 8, 600); vib = []
for coup in (np.kron(np.eye(2), Qx), np.kron(sig[2], Qx) + np.kron(sig[0], Qy)):
    H0 = np.kron(np.eye(2), Hv) + 1.5*coup + 0j; bb = 1e-4
    vp, vm = np.kron(pp[1:3], v0), np.kron(pm[1:3], v0)
    e0, U0 = np.linalg.eigh(H0); eb, Ub = np.linalg.eigh(H0 + bb*np.kron(sig[1], np.eye(Nv*Nv)))
    I0 = abs(U0.conj().T@vp)**2; dI = abs(Ub.conj().T@vp)**2 - abs(Ub.conj().T@vm)**2
    de = Eg[:, None] - e0
    rigid = 2*(de/0.09*gauss(de, 0.3))@I0
    true = gauss(Eg[:, None] - eb, 0.3)@dI/bb
    vib.append((abs(true - rigid).max()/abs(rigid).max(), (dI*eb).sum()/bb))
assert vib[0][0] < 1e-5 and vib[1][0] > 0.1 and all(abs(v[1] - 2) < 1e-6 for v in vib)

# powder of a near-Ising doublet: orientation average against exact result and a single tanh
ising = ligand(200., 100., 300., 0., -20.)
cq, wq = np.polynomial.legendre.leggauss(24); cq, wq = (cq + 1)/2, wq/2
dirs = [(np.array([np.sqrt(1-c*c)*np.cos(f), np.sqrt(1-c*c)*np.sin(f), c]), u/3) for c, u in zip(cq, wq) for f in (0.2, 1.2, 2.3)]
tp = [terms(ising, n)[2] for n, u in dirs]
Psat = sum(u*t['low'] for (n, u), t in zip(dirs, tp)); Pc = sum(u*t['C0'] for (n, u), t in zip(dirs, tp))
beta = zJ/(sc.k*4.2); dev = []
for B in range(1, 11):
    bb = muB*B/zJ
    ex = sum(u*lines(ising, n, bb, beta, t)[1].sum() for (n, u), t in zip(dirs, tp))
    fo = sum(u*sat(t, bb, beta) for (n, u), t in zip(dirs, tp))
    assert abs(ex - fo) < 1e-3*abs(Psat)
    cpart = ex - bb*sum(u*t['B0'] for (n, u), t in zip(dirs, tp))
    dev.append(abs(cpart/Psat - np.tanh(Pc/Psat*bb*beta)))
assert max(dev) > 0.01

# worked example
R, wid, B = 50e-12, 10., 7.
eR2 = (sc.e*R)**2; b = muB*B/zJ; T4 = terms(d2d, nz); g = T4[0]['g']
assert len(T4) == 4 and T4[1]['C0']*T4[2]['C0'] < 0
assert all(abs(abs(t['C0']/t['D0']) - g) < 1e-7 for t in T4)
print("inputs/zJ: z2 0, x2-y2 100, xz,yz 200, xy 240, p 1000, V 100, zeta 4")
print(f"R = {R*1e12:.0f} pm, Gaussian std = {wid:.0f} zJ, B = {B:.0f} T, g_e = {ge:.5f}")
print(f"K = {K:.5e} C^-2, (eR)^2 = {eR2:.5e} C^2 m^2, muB B = {b:.5f} zJ")
print(f"g_par = {g:.5f}, g_perp = {terms(d2d, np.array([1., 0, 0]))[0]['g']:.5f}, splitting = {g*b:.5f} zJ")
for i, t in enumerate(T4, 1):
    print(f"band {i}: E = {t['E']:.3f} zJ, D0 = {t['D0']*eR2:.4e} C^2 m^2")
    print(f"  A1/D0 = {t['A1']/t['D0']:.4f}, B0/D0 = {t['B0']/t['D0']:.4e} /zJ, C0/D0 = {t['C0']/t['D0']:.4f}")
t = T4[1]; tocm = zJ/(sc.h*sc.c*100); toeps = sc.N_A/np.log(10)*10
print(f"band 2: E = {t['E']*tocm:.0f} cm^-1, dD_low = {t['low']*eR2:.4e} C^2 m^2, dD_low/D0 = {t['low']/t['D0']:.4f}")
s0 = K*eR2*t['D0']*t['E']*gauss(0., wid)
print(f"band 2 alone, sigma at its centre = {s0:.4e} m^2 (eps = {s0*toeps:.2f} L/mol/cm)")
print(f"band 2: b B0/dD_low = {b*t['B0']/t['low']:.3e}; C0(2)+C0(3) over C0(2) = {1+T4[2]['C0']/t['C0']:.4f}")
for T in (1.5, 4.2, 10., 50., 300.):
    beta = zJ/(sc.k*T); xx = g*b*beta/2
    ex = lines(d2d, nz, b, beta, t)[1].sum()/t['low']; fo = sat(t, b, beta)/t['low']
    assert abs(ex - fo) < 1e-5
    print(f"T = {T:5.1f} K: kT = {1/beta:.5f} zJ, x = {xx:.5f}, tanh = {np.tanh(xx):.6f}, formula = {fo:.6f}, exact = {ex:.6f}")
for T in (4.2, 300.):
    xx = g*b*zJ/(2*sc.k*T)
    print(f"band 2 peak parts/(D0 fmax), {T} K: A {b*t['A1']/t['D0']*np.exp(-0.5)/wid:.3e}, B {b*t['B0']/t['D0']:.3e}, C {t['low']/t['D0']*np.tanh(xx):.3e}")
print(f"tanh x / x = 0.99 at x = {brentq(lambda u: np.tanh(u)/u - 0.99, 0.01, 1):.4f}")
Eg = np.linspace(60, 280, 4401); beta = zJ/(sc.k*1.5); ex = 0*Eg; noA = 0*Eg; Ap = 0*Eg
for t in T4:
    e, s = lines(d2d, nz, b, beta, t); de = Eg - t['E']
    ex += gauss(Eg[:, None] - e, wid)@s
    noA += sat(t, b, beta)*gauss(de, wid); Ap += b*t['A1']*de/wid**2*gauss(de, wid)
e1, e2 = [abs(ex - f).max()/abs(ex).max() for f in (noA + Ap, noA)]
assert e1 < 1e-3 and e2 > 10*e1
print(f"spectrum 7 T, 1.5 K: rel. error of formula {e1:.1e}, without A term {e2:.1e}")
ds = K*eR2*Eg*(noA + Ap)
for lab, i in (("max", ds.argmax()), ("min", ds.argmin())):
    print(f"  {lab}: E = {Eg[i]:.2f} zJ ({Eg[i]*tocm:.0f} cm^-1), dsigma = {ds[i]:.4e} m^2 (deps = {ds[i]*toeps:.3f} L/mol/cm)")
print("2S->2P1/2 (Delta 30 zJ): A1/D0 %.4f, B0/D0 %.5f /zJ, C0/D0 %.4f" % tuple(atomvals[:3]))
print("2S->2P3/2 (Delta 30 zJ): A1/D0 %.4f, B0/D0 %.5f /zJ, C0/D0 %.4f" % tuple(atomvals[3:]))
print(f"C1 model: residual ratio on halving b at fixed b/kT = {err[0]/err[1]:.3f}")
print("vibronic (coupling 1.5, width 0.3 quanta): shape error, first moment/b")
print(f"  symmetric mode {vib[0][0]:.1e}, {vib[0][1]:.5f}; Jahn-Teller {vib[1][0]:.3f}, {vib[1][1]:.5f}")
print("powder model/zJ: xz,yz 0, x2-y2 100, z2 200, xy 300, p 1000, V 100, zeta -20; z2 band")
print(f"  g_par = {terms(ising, nz)[0]['g']:.4f}, g_perp = {terms(ising, np.array([1., 0, 0]))[0]['g']:.4f}, slope/limit g = {2*Pc/Psat:.4f}")
print(f"  max departure from one tanh (4.2 K, 1-10 T) = {max(dev):.4f} of saturation at {np.argmax(dev)+1} T")
print("all assertions hold")
```

Running it gives:

```
inputs/zJ: z2 0, x2-y2 100, xz,yz 200, xy 240, p 1000, V 100, zeta 4
R = 50 pm, Gaussian std = 10 zJ, B = 7 T, g_e = 2.00232
K = 1.12229e+37 C^-2, (eR)^2 = 6.41742e-59 C^2 m^2, muB B = 0.06492 zJ
g_par = 2.00092, g_perp = 1.87346, splitting = 0.12990 zJ
band 1: E = 99.910 zJ, D0 = 1.2866e-64 C^2 m^2
  A1/D0 = 3.7441, B0/D0 = -9.4571e-03 /zJ, C0/D0 = 2.0009
band 2: E = 185.974 zJ, D0 = 3.1784e-62 C^2 m^2
  A1/D0 = -1.9406, B0/D0 = -9.5277e-03 /zJ, C0/D0 = -2.0009
band 3: E = 189.687 zJ, D0 = 3.1415e-62 C^2 m^2
  A1/D0 = -1.8858, B0/D0 = -5.2805e-03 /zJ, C0/D0 = 2.0009
band 4: E = 227.506 zJ, D0 = 8.1520e-64 C^2 m^2
  A1/D0 = 4.2061, B0/D0 = -1.8058e-01 /zJ, C0/D0 = 2.0009
band 2: E = 9362 cm^-1, dD_low = -6.3569e-62 C^2 m^2, dD_low/D0 = -2.0000
band 2 alone, sigma at its centre = 2.6466e-24 m^2 (eps = 6.92 L/mol/cm)
band 2: b B0/dD_low = 3.093e-04; C0(2)+C0(3) over C0(2) = 0.0116
T =   1.5 K: kT = 0.02071 zJ, x = 3.13611, tanh = 0.996231, formula = 0.996540, exact = 0.996540
T =   4.2 K: kT = 0.05799 zJ, x = 1.12004, tanh = 0.807582, formula = 0.807891, exact = 0.807891
T =  10.0 K: kT = 0.13806 zJ, x = 0.47042, tanh = 0.438535, formula = 0.438845, exact = 0.438845
T =  50.0 K: kT = 0.69032 zJ, x = 0.09408, tanh = 0.093807, formula = 0.094116, exact = 0.094116
T = 300.0 K: kT = 4.14195 zJ, x = 0.01568, tanh = 0.015679, formula = 0.015989, exact = 0.015989
band 2 peak parts/(D0 fmax), 4.2 K: A -7.641e-03, B -6.185e-04, C -1.615e+00
band 2 peak parts/(D0 fmax), 300.0 K: A -7.641e-03, B -6.185e-04, C -3.136e-02
tanh x / x = 0.99 at x = 0.1743
spectrum 7 T, 1.5 K: rel. error of formula 4.8e-05, without A term 3.3e-02
  max: E = 198.35 zJ (9985 cm^-1), dsigma = 1.1644e-24 m^2 (deps = 3.045 L/mol/cm)
  min: E = 178.25 zJ (8973 cm^-1), dsigma = -1.1183e-24 m^2 (deps = -2.925 L/mol/cm)
2S->2P1/2 (Delta 30 zJ): A1/D0 2.6682, B0/D0 0.04455 /zJ, C0/D0 2.0023
2S->2P3/2 (Delta 30 zJ): A1/D0 2.3341, B0/D0 -0.02227 /zJ, C0/D0 -1.0012
C1 model: residual ratio on halving b at fixed b/kT = 4.008
vibronic (coupling 1.5, width 0.3 quanta): shape error, first moment/b
  symmetric mode 5.8e-08, 2.00000; Jahn-Teller 1.067, 2.00000
powder model/zJ: xz,yz 0, x2-y2 100, z2 200, xy 300, p 1000, V 100, zeta -20; z2 band
  g_par = 3.9184, g_perp = 0.2193, slope/limit g = 2.2507
  max departure from one tanh (4.2 K, 1-10 T) = 0.1176 of saturation at 10 T
all assertions hold
```
